# Why weakly coupled ten-phonon capture rises only 2.8 times by 300 K

**Question**

I am stuck on an exercise about multiphonon capture at a trap. A carrier drops into the trap and gives its energy to ten phonons of 60 meV each. I am asked to show that, for a very small Huang-Rhys factor \(S\), the capture rate rises only about 2.8 times between zero temperature and 300 K.

Two things confuse me. If \(S\to0\), doesn't the rate vanish, so that the ratio means nothing? And since ten phonons carry 600 meV, why is there no large thermal activation factor? I know the harmonic oscillator with ladder operators, and Fermi's golden rule.

**Answer**

The rate does vanish, as \(S^{10}\), but it does so at both temperatures, and the ratio keeps a finite limit. There is no activation factor of 600 meV because that energy is released, not supplied: the oscillator can take it up even from its ground level.

**The model**

Take one harmonic mode of energy \(\hbar\omega\). Capture shifts its equilibrium position by \(d\), in units of \(\sqrt{\hbar/M\omega}\) with \(M\) the mode's mass, and leaves its frequency unchanged. The Huang-Rhys factor is \(S=d^2/2\), so \(S\hbar\omega\) is the energy released when the mode relaxes to its new equilibrium. The carrier starts in one fixed electronic state. The minimum of the trap's energy curve lies \(E=p\hbar\omega\) below that of the initial state, with \(p=10\). If the mode starts in level \(m\), energy conservation puts it in level \(m+p\) of the shifted oscillator.

Let the electronic matrix element \(V\) be independent of the mode coordinate, and let \(\rho_0\) be the height of the slightly broadened energy-conserving line at resonance. The golden rule gives

\[
\Gamma(T)=\frac{2\pi}{\hbar}|V|^2\rho_0\,F_p(T),\qquad
F_p(T)=(1-q)\sum_{m=0}^{\infty}q^m\,|\langle m+p|D|m\rangle|^2 .
\]

Here \(q=e^{-\hbar\omega/kT}\), and \((1-q)q^m\) is the thermal population of level \(m\). The operator \(D=e^{g(a^\dagger-a)}\), with \(g=\sqrt S\), shifts the oscillator by \(d\). Strictly, the overlap contains \(D^\dagger\), which is \(D\) with \(g\to-g\); the result below shows that this only multiplies the overlap by \((-1)^p\). I take \(V\), \(\rho_0\), \(E\) and \(\omega\) to be independent of temperature, so the ratio of rates is \(F_p(T)/F_p(0)\).

**The overlap**

For operators whose commutator is a number, \(e^{A+B}=e^Ae^Be^{-[A,B]/2}\). With \(A=ga^\dagger\) and \(B=-ga\), \([A,B]=-g^2[a^\dagger,a]=S\), so

\[
D=e^{-S/2}e^{ga^\dagger}e^{-ga}.
\]

The right-hand factor can remove \(j\) quanta, and the left-hand one must then add \(p+j\):

\[
\frac{(-g)^j}{j!}\,a^j|m\rangle=\frac{(-g)^j}{j!}\sqrt{\frac{m!}{(m-j)!}}\;|m-j\rangle ,
\]

\[
\frac{g^{p+j}}{(p+j)!}\,(a^\dagger)^{p+j}|m-j\rangle=\frac{g^{p+j}}{(p+j)!}\sqrt{\frac{(m+p)!}{(m-j)!}}\;|m+p\rangle .
\]

Multiplying the coefficients and summing over \(j\) gives

\[
\langle m+p|D|m\rangle=e^{-S/2}g^p\sqrt{m!\,(m+p)!}\sum_{j=0}^{m}\frac{(-S)^j}{j!\,(p+j)!\,(m-j)!}.
\]

For small \(S\) the term \(j=0\) dominates. Its square is

\[
|\langle m+p|D|m\rangle|^2\simeq\frac{S^p}{(p!)^2}\frac{(m+p)!}{m!}=\frac{S^p}{p!}\binom{m+p}{p}.
\]

The binomial coefficient is the advantage of an excited oscillator: raising operators act more strongly on higher levels.

**May the limit be taken inside the thermal sum?**

The sum includes arbitrarily large \(m\), so this needs an argument. Relative to its \(j=0\) term, the sum over \(j\) is at most

\[
\sum_j\frac{S^j}{j!}\,\frac{p!}{(p+j)!}\,\frac{m!}{(m-j)!}
\le\sum_j\frac{(mS)^j}{(j!)^2}
\le\Big(\sum_j\frac{(\sqrt{mS})^j}{j!}\Big)^2\le e^{2\sqrt{mS}} .
\]

The first step uses \(m!/(m-j)!\le m^j\) and \((p+j)!/p!\ge j!\). The second holds because the square of a sum of non-negative terms is at least the sum of their squares. The squared overlap is therefore at most \(e^{4\sqrt{mS}}\) times its leading form. For all \(S\le1\), the terms of the thermal sum, divided by \(S^p\), stay below a constant times \(\binom{m+p}{p}q^me^{4\sqrt m}\). This has a finite sum, since \(q^m\) falls faster than the other factors grow. The limit may be taken term by term.

**The thermal sum**

Differentiate \(\sum_k q^k=1/(1-q)\) \(p\) times, set \(k=m+p\), and divide by \(p!\):

\[
\sum_{m=0}^{\infty}\binom{m+p}{p}q^m=\frac{1}{(1-q)^{p+1}} .
\]

One factor \(1-q\) cancels against the normalisation of the populations. The Bose occupation is \(n=q/(1-q)\), so \(1+n=1/(1-q)\), and

\[
F_p(T)\simeq\frac{S^p}{p!}(1+n)^p .
\]

At \(T=0\), \(n=0\). The factor \(S^p/p!\) cancels in the ratio:

\[
\boxed{\lim_{S\to0}\frac{F_p(T)}{F_p(0)}=(1+n)^p}
\]

**The numbers**

At 300 K, \(kT=25.85\) meV, so \(\hbar\omega/kT=60/25.85=2.321\) and \(q=e^{-2.321}=0.0982\). Then

\[
n=\frac{0.0982}{1-0.0982}=0.1089,\qquad (1.1089)^{10}\approx2.81 .
\]

The contributions of the initial levels show where the increase comes from. Level \(m\) supplies a share of the rate equal to its population times \(\binom{m+10}{10}\), divided by 2.81:

| \(m\) | Gain \(\binom{m+10}{10}\) | Population | Share of rate |
|---|---:|---:|---:|
| 0 | 1 | 0.902 | 0.321 |
| 1 | 11 | 0.0885 | 0.347 |
| 2 | 66 | 0.0087 | 0.204 |
| 3 | 286 | 0.0009 | 0.087 |

The excited levels hold 10% of the population but supply 68% of the rate. The total still rises only 2.8 times, because the ground level already emits at \(T=0\) and the gains of the higher levels are offset by their small populations.

When \(kT\ll\hbar\omega\), \(n\simeq q\) and the ratio is approximately \(1+pq\), provided \(pq\ll1\). At 100 K the full formula gives 1.01. When \(kT\gg p\hbar\omega\), \((1+n)^p\simeq(kT/\hbar\omega)^p\), so in the limit \(S\to0\) the ratio grows as the power \(T^p\) rather than as an activated exponential. For this trap that regime is only formal: it needs \(T\) well above 7000 K, where \(n\) is about 10 or more and the condition \(2nS\ll1\) derived below already fails for \(S=0.1\). At 400 K, where \(kT\) is still below \(\hbar\omega\), the full formula gives 6.9.

**How small must \(S\) be?**

Keep the \(j=1\) term. Relative to \(j=0\) it is \(-Sm/(p+1)\), which multiplies the squared overlap by \(1-2Sm/(p+1)\) to first order. Now average \(m\) with the weights \(\binom{m+p}{p}q^m\):

\[
\langle m\rangle=q\frac{d}{dq}\ln\frac{1}{(1-q)^{p+1}}=\frac{(p+1)q}{1-q}=(p+1)n .
\]

The common factor \(e^{-S}\) cancels between the two temperatures, leaving

\[
\frac{F_p(T)}{F_p(0)}=(1+n)^p\,[1-2nS+O(S^2)] .
\]

For \(S\) below about 1, the condition is therefore \(2nS\ll1\), which tightens as \(n\) grows with temperature. For \(S=0.1\) at 300 K, \(2nS=0.022\), and the ratio falls from 2.81 to 2.75. Numerical integration of the shifted oscillator wavefunctions, followed by the thermal sum, also gives 2.75.

The same integration at stronger coupling, with \(p\), \(\hbar\omega\) and both temperatures held fixed, gives ratios of 2.29 for \(S=1\), 1.24 for \(S=5\), 0.91 for \(S=10\) and 1.64 for \(S=20\). The dependence on \(S\) is not monotonic, and at \(S=10\) the rate is lower at 300 K than at zero temperature. The weak-coupling result cannot be carried over to such traps.

**What if \(V\) depends on the mode coordinate?**

Suppose \(V\) is proportional to \(x=(a+a^\dagger)/\sqrt2\), measured from the initial equilibrium. To lowest order in \(g\), one of the \(p\) raising operators comes from \(x\) and the other \(p-1\) from the shift. The operator acting on the oscillator is again \((a^\dagger)^p\), so the dependence on \(m\) and the leading ratio \((1+n)^p\) are unchanged. Numerical integration for \(S=0.05\) gives a rise of 2.78.

**Does this describe a real trap?**

The energies suit a trap near the middle of the silicon gap at a Si/SiO\(_2\) interface: roughly 0.6 eV from the band edge, with phonons near the top of the silicon spectrum, roughly 60 meV. The value \(S=0.1\) is chosen to reach the limit; many real defects couple much more strongly. Even at \(S=0.1\), three neglected effects can each change the temperature dependence by a factor of roughly two to five. The sizes below are rough estimates.

- **Thermal motion of the carriers.** Free carriers at 300 K have a mean kinetic energy of 39 meV, which must also be emitted. To estimate the cost, suppose that the phonon energies are spread widely enough for successive phonon lines to merge; with a single sharp mode, most shifted energies would simply miss the resonance. The smooth rate can be estimated by continuing \(F_p\propto[S(1+n)]^p/p!\) to non-integer \(p\), with \(p!\) replaced by the gamma function. Near \(p=10\) the rate then falls as \(e^{-\lambda\varepsilon/\hbar\omega}\) with extra energy \(\varepsilon\). Here \(\lambda=-\partial\ln F_p/\partial p=\psi(p+1)-\ln[S(1+n)]=2.35+2.20=4.55\), where \(\psi\) is the derivative of the logarithm of the gamma function. Averaging over a three-dimensional Maxwell distribution, with weight \(\sqrt\varepsilon\,e^{-\varepsilon/kT}\), gives

\[
\left(1+\lambda\frac{kT}{\hbar\omega}\right)^{-3/2}=\left(1+\frac{4.55\times25.85}{60}\right)^{-3/2}\approx0.20 .
\]

  The rise becomes a fall. Multiplying 2.75 by 0.20 gives about half of the zero-temperature rate, but the assumed spread of phonon energies also changes the rise itself, so the net ratio lies roughly between 0.4 and 0.8, depending on the shape of the phonon spectrum. Carriers confined in an inversion layer would need a different average.

- **A change in trap depth.** The silicon gap narrows on warming. If the trap became 20 meV shallower by 300 K, a third of a phonon less would have to be emitted. The same continuation gives a rate about 4.5 times larger.

- **A stiffer vibration.** Suppose an oxide vibration of roughly 120 meV also couples, with \(S=0.01\). One of its quanta replaces two of the softer phonons, so fewer are needed. Summing the products of the two modes' overlap factors over the combinations that release 600 meV, with the line height unchanged, raises the zero-temperature rate by about \(10^5\). The rise to 300 K is then only 1.26.

The factor 2.8 is thus the vibrational part of the temperature dependence, for one weakly coupled mode and a fixed energy release. It is what your exercise asks for, but it is not by itself a prediction of a measured capture coefficient.

Numerical values quoted here were computed with a short program.
